Newns–Anderson model: when do states split off a semi-elliptic band, and how do I get the binding energy?

I am working through the Newns–Anderson model of chemisorption. For a semi-elliptic band of half-width D, I have the hybridisation self-energy Σ(ω) = 2V²(ω − √(ω² − D²))/D², but I can't tell which sign of the root to take below the band, or when a discrete state appears outside it. I also get lost in the bookkeeping for the binding energy. How does the phase shift count a split-off state, and with which sign does U n↑n↓ enter? Could someone break this into problems I can follow, and finish with hydrogen on Ni(111)?

Answer

Take one adsorbate orbital a, orthogonal to the metal states k, with the nuclei held fixed:

H = ∑_kσ ε_k c†_kσ c_kσ + ε₀ ∑_σ a†_σ a_σ + U a†↑a↑ a†↓a↓ + ∑_kσ (V_k c†_kσ a_σ + h.c.).

The temperature is zero, U > 0, and the band is the same for both spins. Energies are measured from the band centre, and the Fermi level lies inside the band, −D < ε_F < D. The coupling is specified by

∑_k |V_k|² δ(E − ε_k) = V²ρ(E),  ρ(E) = 2√(D² − E²)/(πD²) for |E| < D,

with ρ = 0 outside the band. Since ρ integrates to 1, V² = ∑_k |V_k|². We take V > 0 and abbreviate g = 2V²/D².

Problems 1 to 4 concern a single spin, with a one-electron Hamiltonian h(ε) that has the same band and coupling, no U, and the adsorbate level at an arbitrary energy ε. Problem 5 fixes ε by the Hartree–Fock method.

Problem 1. Find the adsorbate Green function of h(ε), including the branch of the square root.

Solution. In the equation (z − h)ψ = |a⟩, the metal components are ψ_k = V_k ψ_a/(z − ε_k). Inserting them into the adsorbate component gives G = ψ_a as

G(z) = 1/f(z),  f(z) = z − ε − Σ(z),  Σ(z) = V² ∫ ρ(E) dE/(z − E).  (1)

Put E = D cos θ and z = (D/2)(y + 1/y) with |y| > 1. Each z off the band corresponds to one such y. Then

Σ = [4V²/(πDy)] ∫ sin²θ dθ/(1 − 2 cos θ/y + 1/y²),  θ from 0 to π.

Use the expansion sin θ/(1 − 2 cos θ/y + 1/y²) = ∑_m sin((m + 1)θ)/yᵐ, with m = 0, 1, 2, … By orthogonality of the sines, the term m = 0 gives π/2 and the others give zero. Hence

Σ(z) = gD/y = (2V²/D²)(z − √(z² − D²)).  (2)

The condition |y| > 1 selects the root that behaves as z at large |z|. On the real axis, with all roots now positive:

ω < −D:  Σ = g(ω + √(ω² − D²)),
ω > D:  Σ = g(ω − √(ω² − D²)),
|ω| < D:  Σ(ω + i0) = Λ − iΔ, with Λ = gω and Δ = g√(D² − ω²).

At the band edges Σ takes the finite values Σ(±D) = ±2V²/D.

Problem 2. When does a discrete state lie below or above the band?

Solution. A discrete state with weight on the adsorbate is a pole of G, that is, a real zero of f outside the band. There

f′(ω) = 1 + V² ∫ ρ(E) dE/(ω − E)² > 1,

so f increases and has at most one zero on each side.

Below the band, f rises from −∞ to f(−D) = −D − ε + 2V²/D. It crosses zero if and only if this last value is positive. Above the band, f rises from f(D) = D − ε − 2V²/D to +∞, and it crosses zero if and only if f(D) is negative. Therefore

bonding state below the band:  ε < −D + 2V²/D,  (3a)
antibonding state above the band:  ε > D − 2V²/D.  (3b)

For V < D/√2 the two conditions exclude each other, and a level with |ε| ≤ D − 2V²/D produces no split-off state. For V > D/√2 at least one of them holds, and both hold when |ε| < 2V²/D − D.

Problem 3. Find the energies and weights of the split-off states, and the occupation of the adsorbate orbital.

Solution. In terms of y, the equation f = 0 reads (D/2)(y + 1/y) − ε − gD/y = 0, or

y² − 2(ε/D)y + 1 − 2g = 0.

Its roots and the corresponding energies are

y± = ε/D ± r,  r = √(ε²/D² + 2g − 1),  ω± = (D/2)(y± + 1/y±).  (4)

Condition (3a) says that the quadratic is negative at y = −1, so that y₋ < −1 < y₊. The bonding state is thus ω₋. In the same way (3b) gives y₋ < 1 < y₊, and the antibonding state is ω₊.

The weight of a state on the adsorbate is the residue of G, namely 1/f′ = (dω/dy)/(df/dy):

Z± = (y±² − 1)/(y±² − 1 + 2g).  (5)

It goes to zero as the state approaches its band edge, where y² → 1. Inside the band the spectral density is

A(ω) = −Im G/π = (Δ/π)/[(ω − ε − Λ)² + Δ²].  (6)

Because G → 1/z at large z, the integral of (6) and the weights of the existing split-off states add up to 1.

The bonding state lies below ε_F and is filled, while the antibonding state is empty. The occupation per spin is

n(ε) = Z₋ + ∫ A(ω) dω,  ω from −D to ε_F,  (7)

where Z₋ is left out if (3a) fails.

We will also need χ = −dn/dε. Using dy₋/dε = −y₋/(Dr) in (5) and differentiating (6) gives

χ = 4g y₋²/[Dr(y₋² − 1 + 2g)²] − 2 ∫ A(ω)(ω − ε − Λ) dω/[(ω − ε − Λ)² + Δ²],  (8)

with the same limits, and with the first term again left out if (3a) fails. This quantity is positive. Indeed, first-order perturbation theory for the eigenstates of h expresses it as

χ = 2 ∑ |⟨a|i⟩|² |⟨a|j⟩|²/(E_j − E_i),

summed over filled states i and empty states j, and every denominator is positive.

Problem 4. Express the change in the one-electron energy through a phase shift.

Solution. Eliminating the metal states as in Problem 1 factorises the determinant:

det(z − h) = f(z) det(z − h_metal).

The density of states of a Hamiltonian h is −(1/π) Im d/dω of ln det(ω + i0 − h). Adding the adsorbate therefore changes it by −(1/π) d(arg f)/dω. In the upper half plane Im f > 0, so we may take arg f between 0 and π, with arg f = π at ω = −∞. Define the phase shift

η(ω) = π − arg f(ω + i0).

Then η(ω)/π is the number of states added below ω. Inside the band,

η = π/2 + arctan[(ω − ε − Λ)/Δ].  (9)

Outside the band f is real, so η = 0 where f < 0 and η = π where f > 0. Each split-off state is thus a step of π in η. If both states exist, η jumps to π at ω₋, stays there up to −D, goes from π to 0 across the band, and jumps back to π at ω₊. The band has lost one state and two have appeared outside it, which accounts for the one orbital added.

The total number of electrons is fixed. In a macroscopic metal, any electrons gained or lost in the rearrangement are taken from or returned to the Fermi level. Counting every one-electron energy from ε_F includes this transfer. The energy change per spin is then

F(ε) = (1/π) ∫ (ω − ε_F)(dη/dω) dω = −(1/π) ∫ η dω,  ω from −∞ to ε_F.

The boundary terms of the partial integration vanish, since η = 0 far below the band and ω − ε_F = 0 at the upper limit. Separating the stretch between ω₋ and −D, where η = π, gives

F(ε) = −(−D − ω₋) − (1/π) ∫ η dω,  ω from −D to ε_F.  (10)

The first term is absent if (3a) fails.

Inside the band, ∂η/∂ε = Im(1/f) = −πA. Differentiating f(ω₋) = 0 gives dω₋/dε = Z₋. Comparison with (7) shows that

dF/dε = n(ε).  (11)

Problem 5. Restore U in the Hartree–Fock approximation. Find the binding energy and the condition for a local moment.

Solution. As a trial state take the Slater determinant in which spin ↑ fills the ground state of h(ε↑) and spin ↓ that of h(ε↓). The two levels are variational parameters, and n_σ = n(ε_σ). The state factorises in spin, so the interaction has the expectation value U n↑n↓. The one-electron part of H differs from h(ε_σ) by ε₀ − ε_σ on the adsorbate orbital.

The reference is the clean metal plus a neutral atom with one electron. We require ε₀ < ε_F < ε₀ + U, so that this is the ground state at V = 0. Counted from the Fermi level, the atom has the energy ε₀ − ε_F. The energy change on adsorption is

ΔE = ∑_σ [F(ε_σ) + (ε₀ − ε_σ)n_σ] + U n↑n↓ − (ε₀ − ε_F).

Since χ > 0, n is a monotonic function of ε, and we may use n↑ and n↓ as the variables. By (11) the terms containing dε↑/dn↑ cancel, leaving

∂ΔE/∂n↑ = ε₀ − ε↑ + U n↓,

and likewise for the other spin. The stationary points obey

ε↑ = ε₀ + U n↓,  ε↓ = ε₀ + U n↑.  (12)

These are the levels to insert in (3a) and (3b). Each spin has its own pair of conditions, with the level shifted by U times the occupation of the opposite spin.

At a stationary point each of the two terms (ε₀ − ε_σ)n_σ equals −U n↑n↓, so

ΔE = F(ε↑) + F(ε↓) − U n↑n↓ − (ε₀ − ε_F).

The subtraction of U n↑n↓ removes a double counting, since both one-electron energies contain the repulsion. Define the binding energy as E_B = −ΔE, positive for a bound atom. Then

E_B = (1/π) ∑_σ ∫ η_σ dω + U n↑n↓ − (ε_F − ε₀),  ω from −∞ to ε_F.  (13)

The integral includes the bonding state through the step in η.

An unpolarised solution has n↑ = n↓ = n̄ with

n̄ = n(ε₀ + U n̄).  (14)

The left side rises from 0 to 1, while the right side decreases and stays between 0 and 1. There is therefore one such solution.

To test its stability, use dε/dn = −1/χ. The matrix of second derivatives of ΔE has 1/χ on the diagonal and U off it. Its eigenvalue for a change of charge is 1/χ + U, which is positive, so (14) gives the lowest energy among the unpolarised trial states. Its eigenvalue for a change of the moment m = n↑ − n↓ is 1/χ − U. Thus

Uχ < 1: the unpolarised solution is a local minimum;
Uχ > 1: it is a saddle point, and a local moment lowers the energy.  (15)

Problem 6. Solve these equations in closed form for a narrow band, D → 0 at fixed V, with ε_F = 0 and ε₀ = −U/2.

Solution. Both conditions (3a) and (3b) hold, since 2V²/D grows without bound. Equations (4) and (5) become

ω± = ε/2 ± √(ε²/4 + V²),  Z± = ½[1 ± ε/√(ε² + 4V²)].

The two weights add up to 1, so none is left in the band and n = Z₋. The band term of (10) is at most D in magnitude, so F = ω₋.

The unpolarised solution is n̄ = ½ with ε = 0. There F = −|V| and χ = 1/(4|V|), and (13) gives

E_B = 2|V| + U/4 − U/2 = 2|V| − U/4.

By (15), a moment forms for U > 4|V|. To find it, put n↑ = (1 + m)/2 and n↓ = (1 − m)/2. Equation (12) gives ε↑ = −Um/2 and ε↓ = Um/2, and self-consistency requires

m = Um/√(U²m² + 16V²).

The nonzero solution is m² = 1 − 16V²/U². For it, F(ε↑) + F(ε↓) = −U/2 and U n↑n↓ = 4V²/U, so

E_B = U/2 + 4V²/U − U/2 = 4V²/U.

This exceeds the unpolarised value by (U − 4|V|)²/(4U). The two branches join at U = 4|V|, and the polarised one tends to zero binding as V → 0, as the choice of reference requires.

Problem 7. Apply the result to a model of H on Ni(111). Find the split-off states, the charge on the atom and the binding energy, and decide whether a moment forms.

Solution. Represent the nickel d states that couple to the hydrogen 1s orbital by one semi-elliptic band, the same for both spins. The assumed parameters are D = 2 eV, a Fermi level ε_F = 1.8 eV above the band centre, U = 13 eV and V = 4 eV. All the results below belong to this model.

To align the atom with the band, use the compiled work function of polycrystalline Ni, Φ = 5.02 eV (Tran 2019), and assume that it applies to the (111) face. Place the bare 1s level at its free-atom position, one rydberg (13.61 eV) below the vacuum level ε_F + Φ. Then

ε₀ = ε_F + Φ − 1 Ry = -6.79 eV,  ε₀ + U = 6.21 eV.

These lie on opposite sides of ε_F, as Problem 5 requires.

Self-consistency. With g = 8.0, solving (14) numerically with the occupation (7) gives

n̄ = 0.527,  ε = ε₀ + U n̄ = 0.07 eV.

The repulsion has moved the effective level from below the band into it. The orbital holds 1.054 electrons, so the adsorbed atom carries an excess of 0.054 electron.

Split-off states. The thresholds in (3a) and (3b) are ε < 14 eV and ε > -14 eV. Both are met, so two states split off for each spin, although ε itself lies inside the band. Equations (4) and (5) give

bonding:  ω₋ = -4.10 eV,  Z₋ = 0.462,
antibonding:  ω₊ = 4.16 eV,  Z₊ = 0.471.

The bonding state lies 5.90 eV below the Fermi level, and the antibonding state 2.36 eV above it. The band retains an adsorbate weight of 0.067, of which 0.065 is filled. Most of the occupation thus comes from the bonding state.

Moment. Equation (8) gives χ = 0.0687 eV⁻¹, so Uχ = 0.89. This is below 1, and the solution without a moment is a local minimum.

Binding energy. The terms of (13), with the phase-shift integral divided as in (10), are

split-off states, both spins, 2(−D − ω₋):  4.20 eV
band, both spins, (2/π) ∫ η dω:  3.95 eV
double counting, U n̄²:  3.61 eV
free-atom reference, −(ε_F − ε₀):  -8.59 eV

Their sum is E_B = 3.17 eV.

Dependence on the coupling. Repeat the calculation for a weaker and a stronger assumed V, keeping the other parameters. Both split-off states exist in each case, and the unpolarised solutions are

V = 3 eV:  n̄ = 0.538,  ε_F − ω₋ = 4.89 eV,  Uχ = 1.28,  E_B = 1.26 eV
V = 4 eV:  n̄ = 0.527,  ε_F − ω₋ = 5.90 eV,  Uχ = 0.89,  E_B = 3.17 eV
V = 5 eV:  n̄ = 0.521,  ε_F − ω₋ = 6.91 eV,  Uχ = 0.69,  E_B = 5.12 eV

At V = 3 eV we have Uχ > 1. By (15) the Hartree–Fock hydrogen atom then keeps a local moment, and the listed E_B is a lower bound on its Hartree–Fock binding energy. At V = 4 eV and V = 5 eV we have Uχ < 1: the atom is bound and locally stable against forming a moment, with two electrons of opposite spin in the bonding state below the band and the antibonding state above it empty.